\paragraph{What is being compared.}
The Kleinman--Bylander (KB) construction replaces a multiplicative potential in one angular-momentum channel by an operator of rank one. Hartree atomic units are used. A wave function of the channel is written $u(r)Y_{lm}/r$ with $u(0)=0$, and $\langle u|v\rangle=\int_0^\infty u^*v\,dr$. With the radial kinetic operator $T=-\tfrac12\,d^2/dr^2+l(l+1)/(2r^2)$, the local, semilocal and separable Hamiltonians are
\begin{equation}
H_{\rm loc}=T+V_{\rm loc},\qquad
H_{\rm sl}=T+V_l=H_{\rm loc}+\delta V,\qquad
H_{\rm KB}=H_{\rm loc}+V_{\rm KB},
\label{eq:three}
\end{equation}
where $\delta V=V_l-V_{\rm loc}$ and
\begin{equation}
V_{\rm KB}=\frac{\delta V|\varphi\rangle\langle\varphi|\delta V}{D},\qquad
D=\langle\varphi|\delta V|\varphi\rangle .
\label{eq:kb}
\end{equation}
The premises are these.
\begin{enumerate}
\item $V_l(r)$ and $V_{\rm loc}(r)$ are fixed, real, bounded and continuous, and tend to zero as $r\to\infty$.
\item There is one projector per channel. Its reference state $\varphi$ is a real, normalised bound state, $H_{\rm sl}\varphi=\varepsilon\varphi$ with $\varepsilon<0$.
\item $\delta V$ is one-signed: $\sigma\,\delta V(r)\ge0$ for all $r$, with $\sigma=+1$ or $\sigma=-1$, and $\delta V$ is not identically zero. A channel with $\delta V\equiv0$ needs no projector.
\end{enumerate}
An operator inequality $A\le B$ means $\langle\psi|A|\psi\rangle\le\langle\psi|B|\psi\rangle$ for every $\psi$ in the common domain.

\paragraph{Why one may divide by $D$.}
The function $\varphi$ is a non-trivial solution of a linear second-order differential equation, so its zeros at $r>0$ are isolated. By continuity $\sigma\,\delta V$ is positive on some interval. Therefore $D=\int\delta V\varphi^2\,dr$ is non-zero and has the sign $\sigma$. Applying Eq.~(\ref{eq:kb}) to $\varphi$ cancels the denominator:
\begin{equation}
V_{\rm KB}\varphi=\delta V\varphi,\qquad H_{\rm KB}\varphi=\varepsilon\varphi .
\label{eq:ref}
\end{equation}
Thus $\varepsilon$ is an eigenvalue of $H_{\rm KB}$. Its position in the sequence of eigenvalues remains to be found.

\paragraph{Where the Cauchy--Schwarz inequality enters.}
The weight $w=\sigma\,\delta V$ is non-negative and has a real square root. The Cauchy--Schwarz inequality for the two functions $w^{1/2}\varphi$ and $w^{1/2}\psi$ reads
\begin{equation}
|\langle\varphi|w|\psi\rangle|^2\le\langle\varphi|w|\varphi\rangle\,\langle\psi|w|\psi\rangle .
\label{eq:cs}
\end{equation}
Since $\sigma^2=1$ and $\langle\varphi|w|\varphi\rangle=\sigma D>0$, division by this number gives
\begin{equation}
0\le\sigma\langle\psi|V_{\rm KB}|\psi\rangle
=\frac{|\langle\varphi|w|\psi\rangle|^2}{\langle\varphi|w|\varphi\rangle}
\le\sigma\langle\psi|\delta V|\psi\rangle .
\end{equation}
For $\sigma=-1$, removing the factor $\sigma$ reverses both inequalities. The operator ordering is therefore
\begin{equation}
\begin{aligned}
\delta V\ge0&\quad\Longrightarrow\quad 0\le V_{\rm KB}\le\delta V,\\
\delta V\le0&\quad\Longrightarrow\quad \delta V\le V_{\rm KB}\le0 .
\end{aligned}
\label{eq:order}
\end{equation}
In expectation value, the separable operator is at most as repulsive as a repulsive $\delta V$ and at most as attractive as an attractive one.

The single non-zero eigenvalue of $V_{\rm KB}$ is $\lambda=\langle\varphi|\delta V^2|\varphi\rangle/D$, with eigenfunction $\delta V\varphi$. Taking the expectation value of Eq.~(\ref{eq:order}) in that function gives $|\lambda|\le\sup_r|\delta V(r)|$. A one-signed $\delta V$ thus cannot produce a projector stronger than its own largest magnitude, however small $D$ is.

\paragraph{What the separable form leaves out.}
For any $\psi$ put $c=\langle\varphi|\delta V|\psi\rangle/D$, so that $\langle\psi|V_{\rm KB}|\psi\rangle=|c|^2D$. Expanding a square,
\begin{equation}
\begin{aligned}
\int_0^\infty\delta V\,|\psi-c\varphi|^2\,dr
&=\langle\psi|\delta V|\psi\rangle-c^*(cD)-c\,(c^*D)+|c|^2D\\
&=\langle\psi|\,\delta V-V_{\rm KB}\,|\psi\rangle .
\end{aligned}
\label{eq:rem}
\end{equation}
The omitted part is the squared departure of $\psi$ from a multiple of the reference state, weighted by $\delta V$. For one-signed $\delta V$ it vanishes precisely when $\psi$ is proportional to $\varphi$ on the set where $\delta V\neq0$.

\paragraph{Why the sign of $D$ is not enough.}
Equation~(\ref{eq:rem}) requires $D\ne0$ but not the third premise. Suppose that $\delta V$ takes both signs. Choose two independent smooth functions that vanish outside an interval on which $\delta V>0$. Some non-zero combination $\psi$ of them satisfies the single linear condition $c=0$, and for it Eq.~(\ref{eq:rem}) is positive. The same construction on an interval with $\delta V<0$ makes it negative. Then neither $V_{\rm KB}\le\delta V$ nor $V_{\rm KB}\ge\delta V$ holds. A fixed sign of $\delta V$ is necessary as well as sufficient for the two operators to be ordered.

\paragraph{From operators to levels.}
The three Hamiltonians need not commute or share eigenfunctions, so the comparison goes through the min--max theorem. They differ from $T$ by bounded operators and have a common domain. Potentials that vanish at infinity and operators of rank one leave the essential spectrum $[0,\infty)$ unchanged, by Weyl's theorem. For $n=0,1,2,\dots$ define
\begin{equation}
E_n(H)=\inf_{\dim\mathcal S=n+1}\;\max_{\psi\in\mathcal S,\ \|\psi\|=1}\langle\psi|H|\psi\rangle ,
\label{eq:minmax}
\end{equation}
where $\mathcal S$ runs over subspaces of the domain. The theorem states that the $E_n$ are the negative eigenvalues in ascending order, counted with multiplicity, and that $E_n=0$ once these are exhausted.

If $A\le B$, the maximum for $A$ on each subspace is no larger than that for $B$, and taking the infimum gives $E_n(A)\le E_n(B)$. Adding $H_{\rm loc}$ to every member of Eq.~(\ref{eq:order}) therefore yields
\begin{equation}
\delta V\ge0:\qquad E_n^{\rm loc}\le E_n^{\rm KB}\le E_n^{\rm sl},
\label{eq:plus}
\end{equation}
\begin{equation}
\delta V\le0:\qquad E_n^{\rm sl}\le E_n^{\rm KB}\le E_n^{\rm loc}.
\label{eq:minus}
\end{equation}
This is the meaning of ``between'': each KB level is bracketed by the local and semilocal levels of the same index $n$ in the same channel.

\paragraph{Where the absence of nodes is used.}
By Sturm's oscillation theorem the bound levels of a radial equation with a multiplicative potential are simple, and the state of index $n$ has $n$ nodes. From here on let $\varphi$ be nodeless, so that $\varepsilon=E_0^{\rm sl}<E_1^{\rm sl}$. A \emph{ghost} is defined here as an eigenvalue of $H_{\rm KB}$ below $\varepsilon$, where $H_{\rm sl}$ has none. Sturm's theorem does not cover $H_{\rm KB}$, because $V_{\rm KB}$ is an integral operator.

Let $V_{\rm loc}(r)\ge V_l(r)$ for all $r$, which is the case $\delta V\le0$. Equation~(\ref{eq:minus}) gives $E_0^{\rm KB}\ge\varepsilon$. Equation~(\ref{eq:ref}) shows that $\varepsilon$ is an eigenvalue, so $E_0^{\rm KB}\le\varepsilon$. Together with Eq.~(\ref{eq:minus}) for $n=1$,
\begin{equation}
V_{\rm loc}\ge V_l\quad\Longrightarrow\quad
E_0^{\rm KB}=\varepsilon,\qquad E_1^{\rm KB}\ge E_1^{\rm sl}>\varepsilon .
\label{eq:noghost}
\end{equation}
There is no ghost. The reference state is the non-degenerate ground state of the separable channel, and the gap above it is at least the semilocal gap.

\paragraph{What happens for the other sign.}
For $\delta V\ge0$, Eq.~(\ref{eq:plus}) confines $E_0^{\rm KB}$ to the interval from $E_0^{\rm loc}$ to $\varepsilon$, which leaves room for a ghost. The rank of $V_{\rm KB}$ decides the question. In any subspace $\mathcal S$ of dimension $n+2$, the functions with $\langle\varphi|\delta V|\psi\rangle=0$ form a subspace of dimension at least $n+1$. On it $H_{\rm KB}$ and $H_{\rm loc}$ have equal expectation values. By Eq.~(\ref{eq:minmax}), $E_n^{\rm KB}$ cannot exceed the maximum of $\langle H_{\rm loc}\rangle$ on $\mathcal S$, and the infimum over $\mathcal S$ gives the interlacing
\begin{equation}
E_n^{\rm loc}\le E_n^{\rm KB}\le E_{n+1}^{\rm loc}\qquad(\delta V\ge0).
\label{eq:inter}
\end{equation}
Let $M$ levels of $H_{\rm loc}$ lie below $\varepsilon$ and none at $\varepsilon$. Here $M\ge1$, because $\langle\varphi|H_{\rm loc}|\varphi\rangle=\varepsilon-D<\varepsilon$. Equation~(\ref{eq:inter}) puts every KB level with $n\le M-2$ below $\varepsilon$ and every one with $n\ge M$ above it. The eigenvalue $\varepsilon$ must take the remaining index:
\begin{equation}
E_{M-1}^{\rm KB}=\varepsilon,\qquad\text{number of ghosts}=M-1 .
\label{eq:count}
\end{equation}

In the borderline case $E_1^{\rm loc}=\varepsilon$, let $v$ be the corresponding eigenfunction of $H_{\rm loc}$. Then $\langle\varphi|\delta V|v\rangle=\langle\varphi|H_{\rm sl}-H_{\rm loc}|v\rangle=0$, so $H_{\rm KB}v=\varepsilon v$, and $v$ is independent of $\varphi$ because $D\ne0$. Since $E_2^{\rm KB}\ge E_2^{\rm loc}>\varepsilon$, these two states are the lowest ones, degenerate at $\varepsilon$. If instead $E_1^{\rm loc}<\varepsilon$, Eq.~(\ref{eq:inter}) with $n=0$ forces a ghost. For $\delta V\ge0$ a ghost therefore exists precisely when $E_1^{\rm loc}<\varepsilon$.

\paragraph{What this means for the choice of local part.}
One function $V_{\rm loc}$ serves all channels. If the channels $l\le l_{\max}$ have nodeless reference states, Eq.~(\ref{eq:noghost}) excludes ghosts in all of them provided that
\begin{equation}
V_{\rm loc}(r)\ge\max_{l\le l_{\max}}V_l(r)\qquad\text{for all }r .
\label{eq:choice}
\end{equation}
One of the $V_l$ can play this part if it lies above all the others. If the uppermost curves cross, their pointwise maximum still satisfies the first premise and Eq.~(\ref{eq:choice}). Channels without a projector feel $V_{\rm loc}$ itself, so the choice also fixes their potential.

For a three-dimensional function $\sum_{lm}u_{lm}Y_{lm}/r$, orthogonality of the spherical harmonics makes the expectation value of the non-local part a sum of radial terms. Under Eq.~(\ref{eq:choice}) each obeys the second line of Eq.~(\ref{eq:order}). Inequalities of the same direction can be added, over channels and over atoms, so $H_{\rm sl}\le H_{\rm KB}\le H_{\rm loc}$ holds for any finite assembly of such atoms.

\paragraph{Whether a finite basis spoils the argument.}
In a finite orthonormal basis the matrix of a one-signed $\delta V$ is semidefinite. Take for $\varphi$ the lowest eigenvector of the matrix $H_{\rm sl}$, with $D\neq0$. Equations~(\ref{eq:ref}) and (\ref{eq:cs}) then hold for the matrices, and Eq.~(\ref{eq:minmax}) gives all their eigenvalues, positive ones included. The brackets (\ref{eq:plus}) and (\ref{eq:minus}) and the count (\ref{eq:count}) follow as before, at every basis size.

\paragraph{A numerical illustration: Gaussian wells for Ga $s$, $p$ and $d$.}
Model the three channels by
\begin{equation}
V_l(r)=-A_l\,e^{-r^2/a^2},\qquad V_{\rm loc}(r)=-A_{\rm loc}\,e^{-r^2/a^2},
\end{equation}
with an assumed common width $a=2$ bohr and assumed depths $A_s=1.25$, $A_p=2$ and $A_d=6$ hartree. All results below belong to this model. The difference $\delta V=(A_{\rm loc}-A_l)\,e^{-r^2/a^2}$ is one-signed, with the sign of $A_{\rm loc}-A_l$.

Use the lowest $N=40$ radial oscillator functions,
\begin{equation}
\chi_j(r)=\sqrt{\frac{2\,j!}{a\,\Gamma(j+\alpha+1)}}\,
\Big(\frac ra\Big)^{l+1}e^{-r^2/2a^2}L_j^{\alpha}(r^2/a^2),
\end{equation}
with $\alpha=l+\tfrac12$ and $j=0,\dots,N-1$. The oscillator equation and the Laguerre recurrence make $T$ symmetric and tridiagonal:
\begin{equation}
T_{jj}=\frac{2j+\alpha+1}{2a^2},\qquad
T_{j,j+1}=\frac{\sqrt{(j+1)(j+\alpha+1)}}{2a^2}.
\end{equation}
By the Laguerre generating function, $\int_0^\infty x^\alpha e^{-2x}L_j^\alpha L_k^\alpha\,dx$ is the coefficient of $y^jz^k$ in $\Gamma(\alpha+1)(2-y-z)^{-\alpha-1}$. The matrix of $e^{-r^2/a^2}$ is therefore
\begin{equation}
G_{jk}=\frac{\Gamma(j+k+\alpha+1)}
{2^{\,j+k+\alpha+1}\sqrt{j!\,k!\,\Gamma(j+\alpha+1)\,\Gamma(k+\alpha+1)}} .
\end{equation}
The matrices to be diagonalised are $H_{\rm sl}=T-A_lG$, $H_{\rm loc}=T-A_{\rm loc}G$ and
\begin{equation}
H_{\rm KB}=H_{\rm loc}+(A_{\rm loc}-A_l)\,
\frac{G\varphi\,\varphi^{\mathsf T}G}{\varphi^{\mathsf T}G\varphi}.
\end{equation}
Taking each well in turn as the local part gives the following eigenvalues in hartree. Positive entries are eigenvalues of the finite matrices and do not represent bound levels.

\begin{center}
\begin{tabular}{ccc|rrr|rrr}
local & channel & $\sigma$ & $E_0^{\rm loc}$ & $E_0^{\rm KB}$ & $E_0^{\rm sl}=\varepsilon$ & $E_1^{\rm loc}$ & $E_1^{\rm KB}$ & $E_1^{\rm sl}$\\
\hline
$s$ & $p$ & $-$ & $0.014$ & $-0.131$ & $-0.131$ & $0.035$ & $0.016$ & $0.016$\\
$s$ & $d$ & $-$ & $0.025$ & $-1.033$ & $-1.033$ & $0.062$ & $0.025$ & $0.025$\\
$p$ & $s$ & $+$ & $-0.749$ & $-0.318$ & $-0.318$ & $0.006$ & $0.008$ & $0.009$\\
$p$ & $d$ & $-$ & $0.025$ & $-1.033$ & $-1.033$ & $0.062$ & $0.025$ & $0.025$\\
$d$ & $s$ & $+$ & $-3.644$ & $-1.487$ & $-0.318$ & $-1.231$ & $-0.318$ & $0.009$\\
$d$ & $p$ & $+$ & $-2.254$ & $-0.479$ & $-0.131$ & $-0.362$ & $-0.131$ & $0.016$
\end{tabular}
\end{center}

Every KB entry lies between its two neighbours, in the direction set by $\sigma$. The $s$ well is the shallowest and satisfies Eq.~(\ref{eq:choice}); with it as local part, the lowest KB level is the reference level in both other channels. With the $p$ well as local part, the $s$ channel has $\delta V\ge0$ but $M=1$, and no ghost appears. Condition~(\ref{eq:choice}) is thus sufficient without being necessary.

With the $d$ well as local part, $M=2$ in both the $s$ and the $p$ channel. Each has one ghost, lying $1.169$ and $0.348$ hartree respectively below the reference level, which has moved to index $n=1$. Enlarging the basis to $50$ functions changes the three reference energies and the two ghost levels by less than $0.001$ hartree.

The onset of a ghost follows from the condition $E_1^{\rm loc}=\varepsilon$. Because $G$ is positive definite, every local level falls as $A_{\rm loc}$ grows, and it passes $\varepsilon$ at an eigenvalue $A$ of
\begin{equation}
(T-\varepsilon)\,v=A\,Gv .
\end{equation}
The smallest eigenvalue is $A_l$, with $v=\varphi$, and the second smallest is the critical depth. It equals $3.79$ hartree in the $s$ channel and $5.14$ hartree in the $p$ channel. The depths $A_s$ and $A_p$ lie below both thresholds, and $A_d$ lies above both.